# Power-law photocurrents do not establish an exponential distribution of trap depths

**The argument under review**

The argument runs as follows. A light pulse fills electron traps in an oxide film. The photocurrent that follows falls as a power of time over many decades. Thermal emission from an exponential distribution of trap depths gives such a power law. The film therefore has such a distribution, and its width follows from the measured exponent.

The statement about thermal emission is right under stated conditions. The conclusion needs more: that no other mechanism gives a decay the data could not tell apart from this one. I first check the forward derivation, then apply the same reading to a film whose traps all have one energy.

**What the thermal model gives**

Let $E$ be the trap depth below the conduction band, with normalized distribution $p(E)=e^{-E/kT_0}/kT_0$. A trap emits at the rate $\nu=\nu_0e^{-E/kT}$. Retrapping is neglected. The release rate per filled trap is

$$R(t)=\int_0^\infty p(E)\,\nu e^{-\nu t}\,dE .$$

Put $u=\nu t$. Then $E=kT\ln(\nu_0t/u)$ and $dE=-kT\,du/u$. With $a=T/T_0$, the exponential becomes $e^{-E/kT_0}=(u/\nu_0t)^a$. The minus sign reverses the limits, so

$$R(t)=a\,\frac{(\nu_0t)^{-a}}{t}\int_0^{\nu_0t}u^a e^{-u}\,du\simeq a\,\Gamma(1+a)\frac{(\nu_0t)^{-a}}{t},\qquad \nu_0t\gg1 .$$

If depth does not depend on position, the charge collected per electron has a constant mean, and the current falls as $t^{-(1+a)}$. The forward statement holds.

**A film with one trap energy**

Now let every trap lie at the same depth $E_t$ and empty by tunnelling to an electrode at distance $x$. Under the barrier the Schrödinger equation reads $(\hbar^2/2m)\psi''=E_t\psi$, so the amplitude decays as $e^{-\kappa x}$ with $\kappa=\sqrt{2mE_t}/\hbar$. The rate follows the squared amplitude:

$$w(x)=w_0e^{-2\kappa x}.$$

Here $w_0$ is taken as constant. Let the traps thin out away from the electrode, and let light fill them through the conduction band with equal probability. The filled density is then $n(x)=(N/\lambda)e^{-x/\lambda}$, with $N$ per unit area.

The current also needs the charge induced in the circuit. At fixed voltage $V$ across a film of thickness $d$, moving a charge $q$ by $dx$ along the field takes work $q(V/d)dx$ from the source. This equals $V\,dQ$, so $dQ=q\,dx/d$. An electron returning from $x$ to the electrode delivers $qx/d$, and the current density, taken as a magnitude, is

$$J(t)=\frac{qN}{\lambda d}\int_0^d x\,e^{-x/\lambda}\,w e^{-wt}\,dx .$$

Put $u=wt$, so that $x=\ln(w_0t/u)/2\kappa$ and $dx=-du/(2\kappa u)$. Define $\alpha=1/(2\kappa\lambda)$; then $e^{-x/\lambda}=(u/w_0t)^\alpha$. One factor $1/2\kappa$ comes from $x$ and one from $dx$. The combination $1/(2\kappa\lambda)$ is $\alpha$, which leaves

$$J=\frac{qN\alpha}{2\kappa d}\frac{(w_0t)^{-\alpha}}{t}\int_0^\infty u^\alpha e^{-u}\left[\ln(w_0t)-\ln u\right]du .$$

The limits have been extended to zero and infinity. This is allowed when $w_0t\gg1$ and the traps emptying at time $t$ lie well inside the film. The first term gives $\Gamma(1+\alpha)\ln(w_0t)$. The second is the derivative $\Gamma'(1+\alpha)=\Gamma(1+\alpha)\psi(1+\alpha)$, where $\psi$ now denotes the digamma function. Hence

$$J=\frac{qN\alpha\Gamma(1+\alpha)}{2\kappa d}\frac{(w_0t)^{-\alpha}}{t}\,L(t),\qquad L=\ln(w_0t)-\psi(1+\alpha).$$

Since $dL/d\ln t=1$, the local decay exponent is

$$\beta=-\frac{d\ln J}{d\ln t}=1+\alpha-\frac1L .$$

The logarithm makes this slightly different from a power law. It also makes the apparent $\alpha$ too small.

**The same reading applied to this film**

I take a 20 nm HfO$_2$ film with $E_t=1.5$ eV, $m=0.15\,m_e$, $w_0=10^{13}$ s$^{-1}$ and $\lambda=1$ nm. There are $10^{11}$ traps per cm$^2$, of which one tenth are filled, so $N=10^{10}$ cm$^{-2}$. These are rough typical values or round choices.

They give $2\kappa=4.860$ nm$^{-1}$ and $\alpha=1/4.860=0.206$. As a test of the tunnelling law, the width of a level facing a metal was found from the complex eigenvalues of a one-dimensional lattice. Between distances of 2 and 3 nm it decays at 4.858 nm$^{-1}$ with a lattice step of 0.05 nm; the step lowers this value by about 0.003 nm$^{-1}$, and without a lattice the same model gives 4.861 nm$^{-1}$. This tests the decay constant only: the rate prefactor of that one-dimensional level is near $8\times10^{15}$ s$^{-1}$, not the chosen $w_0$.

At $t=0.1$ s we have $w_0t=10^{12}$ and $L=27.6+0.28=27.9$. The current is

$$J=\frac{(1.60\times10^{-19})(10^{10})(0.206)(0.917)}{4.86\times20}\cdot\frac{(10^{12})^{-0.206}}{0.1}\cdot27.9\approx2.9\times10^{-12}\ \text{A/cm}^2 .$$

From $10^{-7}$ to $10^{-1}$ s the local exponent drifts only from 1.135 to 1.170. A straight line fitted to $\ln J$ against $\ln t$ has exponent 1.157 and misses the current by at most a factor 1.044.

The argument under review would now set $T/T_0=0.157$. At 300 K this gives $kT_0=0.02585/0.157=0.165$ eV. With $\nu_0=10^{13}$ s$^{-1}$, the depths supposedly seen, $kT\ln(\nu_0t)$, run from 0.36 to 0.71 eV. No trap in the film has such a depth.

The thermal current of this fictitious distribution, with its amplitude adjusted, compares as follows.

| $t$ (s) | tunnelling $J$ (A/cm$^2$) | fictitious thermal $J$ (A/cm$^2$) |
|---|---|---|
| $10^{-7}$ | $2.55\times10^{-5}$ | $2.67\times10^{-5}$ |
| $10^{-5}$ | $1.31\times10^{-7}$ | $1.29\times10^{-7}$ |
| $10^{-3}$ | $6.35\times10^{-10}$ | $6.28\times10^{-10}$ |
| $10^{-1}$ | $2.95\times10^{-12}$ | $3.05\times10^{-12}$ |

The largest difference on the sampled times is 4.4% of the tunnelling current, while that current falls by a factor of $8.7\times10^6$.

**Why a better fit would not help**

Set $\nu_0=w_0$ and $E=2\kappa x\,kT$. The two rates become equal, and the distance distribution turns into

$$\frac{e^{-x/\lambda}}{\lambda}dx=\frac{e^{-E/kT_0}}{kT_0}dE,\qquad kT_0=2\kappa\lambda\,kT .$$

At one temperature the release rates are then identical. For the example, $kT_0=0.126$ eV. The fit gave 0.165 eV because it absorbed the logarithm into the exponent.

The collection factor $x/d$ does not rescue the inference either. Under the same map it is proportional to $E$. A depth distribution proportional to $E\,e^{-E/kT_0}$, with constant collection, therefore reproduces the whole tunnelling integral if its upper limit is mapped as well. The small curvature could thus be read as a detail of the depth distribution. One transient fixes at most a distribution of release rates, weighted by filling and collection. It does not say what made the rates differ.

The exponential profile is not essential, but breadth is. With the same rate law, distances spread uniformly from 0 to 8 nm give a fitted exponent of 0.952, with a largest departure from the line of a factor 1.043. The distance emptied by time $t$ is about $\ln(w_0t)/2\kappa$, which grows from 2.8 to 5.7 nm over the window. Six decades of time thus need only some 3 nm of distance. If the distances are instead confined to a Gaussian of standard deviation 0.1 nm about 4 nm, the rates cluster near $10^{13}e^{-19.4}\approx4\times10^4$ s$^{-1}$. The traps empty within the window, and the current departs from its fitted line by a factor of order $10^{14}$.

**Measurements that would separate the two**

The thermal exponent is $1+T/T_0$ if the depth distribution stays fixed. The tunnelling exponent contains no temperature if $\kappa$, $\lambda$ and $w_0$ stay fixed. With these held, the fitted exponents are:

- at 200 K, 1.105 for the thermal model and 1.157 for tunnelling;
- at 300 K, 1.157 for both;
- at 400 K, 1.209 for the thermal model and 1.157 for tunnelling.

The tunnelling values include thermal emission from the real 1.5 eV level, whose rate at 400 K is only $1.3\times10^{-6}$ s$^{-1}$. The exponent must be known to clearly better than 0.05 for a change of 100 K to decide the matter. A constant exponent would count against emission from a fixed exponential distribution, but would not by itself prove tunnelling.

The sign of the current offers another test. The comparison above assumes a small bias that collects electrons at the near electrode after the pulse. With the opposite bias, and a field strong enough to outweigh diffusion and the image force, thermally emitted electrons drift to the far electrode, while those tunnelling to the near one still move back. By $dQ=q\,dx/d$, the two currents then have opposite signs. A small bias can make the test weak: at 0.1 MV/cm the potential falls by only 0.01 eV per nanometre, less than $kT$ at room temperature, so most electrons emitted 1 nm from the near electrode still return to it. Each of these delivers $qx/d$ with the sign of the tunnelling current, while one that escapes delivers $q(1-x/d)$ with the opposite sign, so the two partly cancel. Without the image force the escaping electrons would still decide the sign, but the image force returns more electrons. In a drift–diffusion estimate at this field, an electron emitted at 1 nm delivers on average $0.27q$ opposite to the tunnelling sign without the image force and $0.07q$ with a relative permittivity of 20 in the image potential. With a permittivity of 4 the sign reverses, to $0.04q$ in the tunnelling direction against $0.05q$ for tunnelling itself, and the average over the 1 nm profile is close to zero. Too strong a field also spoils the test, because it lowers distant traps towards the near electrode's Fermi level. A level 0.5 eV above it, at the 5.7 nm emptied by 0.1 s, reaches it at about 0.9 MV/cm, and at higher fields such a trap no longer empties there.

**Where the alternative itself fails**

The filling route matters. Suppose a voltage pulse of length $t_p$ fills the traps through the same tunnelling path. If filling and emptying have the same rate, the filled fraction is $1-e^{-wt_p}$, and distant traps stay almost empty. Let $J$ still denote the current for uniform filling, now with all traps filled. Since $e^{-wt}(1-e^{-wt_p})=e^{-wt}-e^{-w(t+t_p)}$, the current after the pulse is

$$J(t)-J(t+t_p)\simeq-t_p\frac{dJ}{dt}=t_p\,\beta\,\frac{J}{t},\qquad t\gg t_p .$$

With equal rates the decay steepens by about one power of time: for $t_p=10$ ns the fitted exponent is 2.152. In a real film the pulse must pull the trap level below the electrode's Fermi level, and for elastic tunnelling its field raises the barrier for filling. For a level 0.5 eV above the Fermi level and a pulse field of 2 MV/cm, the exponent then becomes about 2.4. If electrons instead tunnel at the Fermi level and then relax into the trap, they meet a lower barrier and the exponent is about 2.0. Both estimates fail at 4 MV/cm: there the conduction band falls to the electrode's Fermi level only 5 nm away, and electrons entering the band can fill the distant traps. The elastic estimate fails already near 3 MV/cm, where a Fowler–Nordheim estimate with a capture cross-section of $10^{-13}$ cm$^2$ fills distant traps through the band far faster than elastic tunnelling does. After so short a pulse, the alternative thus needs filling through the band. A long tunnelling fill would also serve. With equal rates it need only be much longer than the times observed, because $J(t+t_p)$ is then negligible beside $J(t)$; if filling is elastic, the raised barrier makes the time needed longer still. The alternative also concerns emptying without repeated trapping, and makes no claim about time-of-flight signals in which carriers are trapped many times.

**How near this is to a real film**

The trap depth and mass are plausible for HfO$_2$, though both vary with the defect and the film. The trap density is at the low end: $10^{11}$ cm$^{-2}$ within about 1 nm means a peak near $10^{18}$ cm$^{-3}$, and defective films can hold far more. At this density, a trap emptying at 0.1 s has on average 0.03 other traps nearer to it than the electrode. The number grows in proportion to density, so a hundredfold increase gives about 3, and hopping between traps can no longer be ignored. I have not computed the exponent in that case.

Real traps also break the assumption of purely elastic tunnelling, because the lattice relaxes around the trapped electron. If this only lowers $w_0$ a hundredfold, the exponent moves from 1.157 to 1.142. A collecting field of 0.1 MV/cm, well below breakdown, moves it to 1.159. A point-trap rate, taken as $(4E_t/\hbar)\,e^{-2\kappa x}/(2\kappa x)$, gives 1.1565. That this lies so close to 1.157 is an accident of two opposite shifts. The larger prefactor $4E_t/\hbar\approx9\times10^{15}$ s$^{-1}$ alone raises the exponent to 1.169 through $L$, and the factor $1/(2\kappa x)$ lowers it again; with a prefactor of $10^{13}$ s$^{-1}$ the point-trap form gives 1.138.

The measurement would be demanding. At 0.1 s a pad of 1 mm$^2$ carries only about $3\times10^{-14}$ A, and dielectric relaxation current must be removed by subtracting a dark run. Filling one tenth of the traps in 10 ns, with a rough capture cross-section of $10^{-13}$ cm$^2$ defined per injected electron, takes an injected current density of about 17 A/cm$^2$. If the cross-section is defined with the thermal velocity instead, this current and the voltage drop estimated below are smaller by the ratio of drift to thermal velocity. The early decades are harder still. With a relative permittivity of 20 the 1 mm$^2$ pad has a capacitance of 8.9 nF, so a 50 $\Omega$ circuit responds in about 0.4 µs, too slowly for the start of the window. If the injected electrons cross the film, their charge also lowers the pad voltage by about 0.19 V before the circuit can restore it, which is nearly all of the 0.2 V that gives 0.1 MV/cm. The fixed voltage assumed above then holds only after the circuit has recovered, the recharging current exceeds the signal until about 6 µs, and a dark run does not contain the dielectric relaxation set off by the dip. A much smaller pad responds faster, but its current at 0.1 s is smaller in proportion. The remaining estimates are in the numerical output.

**Request to the authors**

The quoted $kT_0$ should be described as a parameter of an assumed thermal model. To support it as a property of the film, the authors should report the exponent at several temperatures, with its uncertainty, and state how the traps were filled and in which direction the released charge moved.

## Computed results

```
Trap level below conduction band: 1.5 eV; mass 0.15 m_e
Trap level above Fermi level: 0.5 eV
Profile length 1.0 nm; film 20.0 nm; attempt rate 1e+13 1/s
Traps 1.0e+11 cm^-2; filled 1.0e+10 cm^-2
Capture cross-section 1e-13 cm^2; pulse 1e-08 s
kappa = 2.4301 1/nm; 2 kappa = 4.8603 1/nm
Lattice decay of level width: 4.8577 1/nm
alpha = 1/(2 kappa lam) = 0.2058
digamma(1+alpha) = -0.2818
Gamma(1+alpha) = 0.9167
Closed form vs quadrature, largest rel. error: 6.7e-16
Log bracket at 1e-7 s, 1e-1 s: 14.097, 27.913
Local exponent at 1e-7 s, 1e-1 s: 1.1348, 1.1699
Distance emptied at 1e-7 s, 1e-1 s: 2.84, 5.69 nm
kT at 300 K: 0.02585 eV
kT0 with identical release rates at 300 K: 0.1256 eV
Fitted exponent: 1.1570; fitted alpha: 0.1570
Largest factor between current and fitted line: 1.0438
False kT0 from the fit: 0.1646 eV
False depth range probed: 0.357 to 0.714 eV
False filled density x mean x/d: 9.96e+08 cm^-2
time (s) | tunnelling J (A/cm2) | false thermal J (A/cm2)
  1e-07 | 2.554e-05 | 2.666e-05
  1e-06 | 1.850e-06 | 1.857e-06
  1e-05 | 1.314e-07 | 1.294e-07
  1e-04 | 9.186e-09 | 9.011e-09
  1e-03 | 6.347e-10 | 6.277e-10
  1e-02 | 4.342e-11 | 4.372e-11
  1e-01 | 2.947e-12 | 3.046e-12
Largest relative mismatch of the two currents: 4.38 %
Fall of tunnelling current over window: 8.67e+06 times
Uniform distances 0-8 nm: exponent 0.9520
  largest factor from line: 1.0425
Narrow distances 4 +- 0.1 nm: factor from line 1.8e+14
Exponent at 200 K: tunnelling 1.1570, thermal 1.1047
Exponent at 300 K: tunnelling 1.1570, thermal 1.1570
Exponent at 400 K: tunnelling 1.1570, thermal 1.2094
Exponent if filled through the tunnelling path: 2.1519
Exponent with 0.1 MV/cm collecting field: 1.1590
Exponent with point-trap prefactor: 1.1565
  largest factor from line: 1.0343
Exponent with attempt rate 100 times lower: 1.1423
Field of trapped charge (eps_r 20): 9.0e-04 MV/cm
Traps nearer than the electrode at 1e-1 s: 0.029
Far-electrode density ratio at 1e-1 s: 1.8e-04
Thermal emission rate of real level, 400 K: 1.3e-06 1/s
Back-filling factor from metal, 400 K: 5.0e-07
Capture probability per pass of film: 1.0e-02
Injected electrons needed for filling: 1.05e+12 cm^-2
Injection current in pulse: 16.9 A/cm2
Pulse-length error at 1e-7 s: 0.10 %
```
